Why HfCl₄ and water deposit less HfO₂ per cycle when hotter

**What fixes the growth per cycle**

Growth per cycle is a length. A self-limiting deposition cycle supplies a number of hafnium atoms per area, U, and the film holds a number of hafnium atoms per volume, N. Their ratio is the length sought:

G = U/N.

Since N changes little with temperature, a large fall of G must come from U. The hafnium is anchored mainly by surface hydroxyl groups (OH), so U depends on their density h when the HfCl₄ arrives.

Dimensions also restrict how h can depend on temperature. Let h₀ be the density on a fully hydroxylated surface. During a purge of length t, hydroxyls are lost with an attempt rate ν over an energy E. The ratio h/h₀ has no dimension, so it can depend only on νt and E/kT, where k is Boltzmann's constant. If each loss is an independent activated event, the two enter together as

u = νt exp(−E/kT),

the expected number of successful attempts during the purge. Heating raises u, and fewer hydroxyls survive.

**From hydroxyls to hafnium**

During the HfCl₄ pulse, a molecule reacts with x hydroxyls, releases x molecules of HCl and keeps 4 − x chlorines. The next water pulse replaces those chlorines, so that the whole cycle is

HfCl₄ + 2 H₂O → HfO₂ + 4 HCl.

If the HfCl₄ pulse is long enough to use every hydroxyl, and hafnium is held nowhere else, then h = xU, with x now the mean over all molecules. Hence

U = h/x,  G = h/(xN).

Between the water pulse and the HfCl₄ pulse, neighbouring hydroxyls can combine:

2 OH → O (bridge) + H₂O (gas).

This is dehydroxylation. It removes two reactive sites and leaves an oxygen bridge, taken here as unreactive towards HfCl₄; that assumption is relaxed below.

**How many hydroxyls survive the purge**

Assume that the water pulse fills every site pair with one dissociated water molecule, that is, two hydroxyls, and that no water returns during the purge. A pair with energy E is lost at the rate κ = ν exp(−E/kT). Its survival probability θ obeys dθ/dt = −κθ with θ = 1 at the start, so

θ = exp(−κt) = exp(−u).

For positive E, κ rises with T and θ falls. This holds for each energy separately, so the average over any fixed distribution of energies falls too. The direction of the effect does not depend on the distribution.

The shape does. With a single energy of 1.6 eV, ν = 10¹³ s⁻¹ and t = 5 s, the surviving fraction is 0.90 at 550 K, 0.16 at 600 K and about 3×10⁻⁹ at 650 K. That is nearly a switch. For fixed pairs that are lost independently, a gradual fall needs a spread of energies, which is plausible on an oxide surface with many local environments.

Take a uniform spread from E₁ to E₂. The mean surviving fraction is

h/h₀ = [1/(E₂ − E₁)] ∫ exp(−νt e^(−E/kT)) dE, from E₁ to E₂.

Use u as the variable. Since du/dE = −u/kT, we have dE = −kT du/u. The limits become u₁ at E₁ and u₂ at E₂, with u₂ < u₁; the minus sign reverses their order:

h/h₀ = [kT/(E₂ − E₁)] ∫ (e^(−u)/u) du, from u₂ to u₁
  = [kT/(E₂ − E₁)] [J(u₂) − J(u₁)],

where J(u) is the integral of e^(−s)/s from s = u to infinity. Integration by parts gives

J(u) = −e^(−u) ln u + ∫ e^(−s) ln s ds, from u to infinity.

For small u the first term tends to −ln u. The second tends to −γ, where γ ≈ 0.577 is Euler's constant, defined by this integral. For large u, J(u) is negligible. If the weakest pairs are almost all lost (u₁ ≫ 1) and the strongest almost all kept (u₂ ≪ 1), then

J(u₂) − J(u₁) ≈ −ln u₂ − γ = E₂/kT − ln(νt) − γ,

and therefore

h/h₀ ≈ (E₂ − E*)/(E₂ − E₁),  E* = kT [ln(νt) + γ].

The energy E* is a moving boundary. Pairs well below it have gone and pairs well above it remain. It rises in proportion to T, so for a uniform spread the hydroxyl density falls linearly:

dh/dT = −h₀ k [ln(νt) + γ]/(E₂ − E₁).

The linear law fails when E* comes within a few kT of either end of the spread. It should not be extended to the temperature at which it predicts zero hydroxyls.

**Can each hydroxyl do more work when there are fewer?**

A fall of h lowers U only if x does not fall as fast. If every molecule used the same number of hydroxyls, U would simply be proportional to h. The less obvious case is a molecule that bridges two neighbouring hydroxyls where it can and otherwise uses one. Thinning the hydroxyls might then turn bridging molecules into single-bonded ones and save hydroxyls.

Counting shows that this cannot raise the uptake in this model. Let n hydroxyls hold M bridging molecules. The remaining n − 2M hydroxyls hold one molecule each, so

number of molecules = M + (n − 2M) = n − M.

Give all neighbouring pairs a fixed order of priority, and go down the list, bridging each pair whose two members are still free. Do this side by side on the original surface and on a copy with one hydroxyl removed.

At first the original has one extra free hydroxyl, and the bridge counts are equal. The two surfaces act differently only when the extra hydroxyl meets a free neighbour. The original then gains a bridge. The copy does not, and its neighbour stays free, so the copy now has the extra free hydroxyl and one bridge fewer. If that hydroxyl later meets a free neighbour, the copy gains a bridge, the counts become equal again, and the original has the extra free hydroxyl. These two situations can only alternate.

At the end the copy has M or M − 1 bridges. Its uptake is (n − 1) − M or (n − 1) − (M − 1), which is one molecule fewer or the same number. Removing a water molecule removes two hydroxyls, so the argument applies twice. In 400 random removals of one hydroxyl on small lattices, 201 lowered the uptake by one, 199 left it unchanged and none raised it.

**When chlorine takes over as the limit**

Each hafnium brings four chlorines. They either leave as HCl, which needs a hydroxyl, or stay on the surface. At most h can leave per area, and at most some density c can stay before the surface is full. Thus

4U ≤ h + c,  or  U ≤ (h + c)/4.

The estimate used here is the smaller of h/x and this ceiling. Reaching the ceiling would require molecules to bridge more often than they otherwise do, so in the crowded regime the estimate is an upper one. When h exceeds c, the ceiling needs x above 2, that is, some molecules bound through three hydroxyls. If no molecule uses more than two, each keeps at least two chlorines, and the limit for h > c is the lower value c/2, which does not depend on h.

The ceiling also falls as hydroxyls are lost, but with slope 1/4 instead of 1/x. For x near 1.8 that is 0.25 against 0.55, so the decline is less than half as steep where chlorine sets the limit. In this model crowding flattens the cold end of the curve, where hydroxyls are dense.

**How large the effect is**

The example uses rough values in the regime of HfO₂ growth: h₀ = 6.0 nm⁻², energies from 1.0 to 2.2 eV, ν = 10¹³ s⁻¹ and a 5 s purge. The energy spread is a modelling choice, not a measurement. A film density of 9.5 g/cm³ gives N = 27.18 nm⁻³. Placing disks with a rough chlorine radius of 0.18 nm at random without overlap, for 40,000 attempts on a square 40 radii wide, gives c = 4.94 nm⁻² in the run used here. That run holds only about 256 disks; repeated runs average about 5.1 nm⁻² with a scatter of about 0.1. Continuing until no further disk fits would give about 5.4 nm⁻², and an ordered layer could be denser still, so this c is a rough estimate of where crowding sets in, not a strict maximum.

At 600 K, kT = 0.0517 eV and ln(νt) + γ = 32.12. The steps, calculated with unrounded values and rounded only for display, are

E* = 0.0517 × 32.12 = 1.661 eV,
h/h₀ = (2.2 − 1.661)/1.2 = 0.449,
h = 6.0 × 0.449 = 2.70 nm⁻².

A square lattice of hydroxyl pairs with random energies and lifetimes, filled by the bridging rule above, gives x = 1.82. Then

U = 2.70/1.82 = 1.48 nm⁻²,
G = 1.48/27.18 = 0.0545 nm.

The chlorine ceiling, (2.70 + 4.94)/4 = 1.91 nm⁻², is not reached. With the purge held at 5 s, the four temperatures give:

500 K: h = 4.08 nm⁻², G = 0.083 nm
550 K: h = 3.39 nm⁻², G = 0.069 nm
600 K: h = 2.70 nm⁻², G = 0.055 nm
650 K: h = 2.00 nm⁻², G = 0.040 nm

From 500 to 650 K the hydroxyl density falls to 0.49 of its starting value and G to 0.48. In this lattice, then, the loss of sites carries almost the whole effect. The small difference arises because x rises slightly, from 1.81 to 1.85. Hydroxyls survive in pairs in this lattice, and a pair with no other neighbours is always bridged, so x tends to 2 as the pairs become isolated. How early the rise begins depends on the layout: here all pairs lie in the same direction, whereas in a fully randomised tiling of pairs x stays between about 1.77 and 1.79 from 500 to 650 K. If the surviving hydroxyls were scattered at random instead, x would fall as they thin, from about 1.7 to 1.5, and G would fall only to roughly 0.6 of its starting value.

At 500 K the surface is at the edge of crowding: h/x is 2.260 nm⁻² and the ceiling 2.255 nm⁻². With c = 5.1 nm⁻² the ceiling would be about 2.30 nm⁻², and with the fuller random packing of 5.4 nm⁻² about 2.4 nm⁻²; in neither case would it be reached, so the example does not settle which limit applies there. If c is near the value assumed, the steep decline should not be extended to lower temperatures: even a fully hydroxylated surface could then take up at most (6.0 + 4.94)/4 ≈ 2.7 hafnium atoms per nm², or about 0.10 nm per cycle; if no molecule uses more than two hydroxyls, the limit is c/2 ≈ 2.5 per nm², or about 0.09 nm per cycle.

The linear law was tested against rate equations integrated through the water pulse and the purge. Both give a hydroxyl slope of −0.0138 nm⁻² per kelvin. The numerical output below gives the values at each temperature.

**What can weaken the fall**

Uptake on oxygen bridges. Suppose that each dehydroxylated pair site takes up q hafnium atoms. There are (h₀ − h)/2 such sites per area, so without crowding

U = h/x + q(h₀ − h)/2.

At fixed x, dU/dh = 1/x − q/2. The uptake still falls with h if q < 2/x, which is about 1.1. Including the change of x between 500 and 650 K puts the critical value at 1.13. With q = 0.25, G falls from 0.083 to 0.058 nm over this range, a loss of 30% instead of 52%. With c = 4.94 nm⁻² the chlorine ceiling leaves no room for a rise at 500 K. With c = 5.4 nm⁻² the 500 K value would be about 0.087 nm and the loss 33%.

Residual water. If water returns to an empty pair site at rate a, then

dθ/dt = a(1 − θ) − κθ.

After a long enough purge, dθ/dt = 0 gives θ = a/(a + κ). This still falls as κ rises, but pairs with κ well below a now stay filled however long the purge lasts. If every water molecule that strikes an empty site sticks, a residual pressure of 10⁻⁶ Torr gives h = 4.60 nm⁻² at 500 K and 2.64 nm⁻² at 650 K. At 10⁻⁴ Torr the values are 5.56 and 3.93 nm⁻². These are upper estimates, because real sticking may be less efficient. In the second case the chlorine ceiling limits the uptake at 500 K to at most (5.56 + 4.94)/4 ≈ 2.6 hafnium atoms per nm², or to c/2 ≈ 2.5 if no molecule uses more than two hydroxyls. At 650 K the hydroxyls set the limit: with x ≈ 1.81, as found above at similar coverage, h/x ≈ 2.2 nm⁻². The uptake then falls by at most about 17%, or about 21% with c = 5.4 nm⁻²; with the two-bond limit the falls are about 12% and just under 20%. Thus a poor purge can hide much of the temperature dependence.

Incomplete refilling. At 600 K, a 0.1 s water pulse at 0.1 Torr gives about 11,000 collisions per pair site. A sticking probability of 10⁻³ still leaves about 11 successful collisions, enough to fill nearly all empty sites. At 10⁻⁴ the mean is 1.1, and about a third stay empty. If water uptake itself needs activation, heating helps refilling and opposes the decline. The model leaves this out.

Film density. A film 10% denser has a G about 9% lower for the same hafnium uptake. At 500 K this would change 0.083 to 0.075 nm, far less than the modelled fall to 0.040 nm at 650 K.

The model also omits proton hopping between sites, which could bring separated hydroxyls together, and decomposition of the precursor, which would add growth that is not self-limiting.

**Beside a real process**

Steady growth from HfCl₄ and water is roughly 0.05 to 0.1 nm per cycle at common process temperatures, so most of the modelled range is of the right size. This is not independent confirmation, since h₀ and the energy spread were chosen for that regime. The 5 s purge is long for a fast production tool; a shorter one leaves more hydroxyls. The assumption most open to doubt at the hot end is that oxygen bridges are inert. The modest uptake q = 0.25 moves the 650 K result from 0.040 to 0.058 nm, an increase of nearly half. A measured fall gentler than the modelled one would therefore not contradict dehydroxylation. The first cycles on silicon or its oxide start from a different surface and are not described here.

**What to do about it**

First, find out whether hafnium is really being lost. Measure hafnium per area as well as thickness. If thickness per cycle falls while hafnium per cycle stays constant, the cause is density, not site loss.

Next, vary the purge after the water pulse at fixed temperature, starting from a purge already long enough to remove free water. Since E* contains ln(νt), a tenfold longer purge lowers the hydroxyl density by

Δh = h₀ kT ln 10/(E₂ − E₁) = 6.0 × 0.0517 × 2.303/1.2 = 0.595 nm⁻² at 600 K.

In the example, going from 5 to 50 s lowers G from 0.055 to 0.042 nm, about 23%. Dividing 0.595 by the slope of 0.0138 nm⁻² per kelvin shows that this costs as many hydroxyls as heating by 43 K. A slow, roughly logarithmic decline supports dehydroxylation. A decline that soon stops is ambiguous: the first purge may have been too short, leaving water to react with HfCl₄, or dehydroxylation may have come into balance with residual water. For the same reason a flat response does not rule out dehydroxylation: residual water may already be holding the surface at a steady coverage.

If the longer purge confirms the loss, shorten the purge only as far as free water is still removed. A longer HfCl₄ pulse cannot restore hydroxyls that have already gone. A larger water dose helps only if the existing dose leaves sites unfilled.

Lower temperature raises G but leaves more chlorine for the next water pulse to remove: 4.9 nm⁻² at 500 K against 2.3 nm⁻² at 650 K in the example. Whether some of it stays in the film depends on the water step, which must be checked at the chosen temperature.

Finally, set the number of cycles from G measured at the actual temperature and purge time. For a 2 nm film at steady growth, the example needs about 24 cycles at 500 K and 50 at 650 K. Temperature uniformity matters too. Between 550 and 650 K, G changes by about 0.0003 nm per kelvin, or 0.5% of its 600 K value. A difference of 5 K across a wafer would then change the thickness by nearly 3%, if all else is uniform.

Calculated quantities

```
Full OH density h0: 6.0 nm^-2
Energy spread: 1.0 to 2.2 eV
Attempt rate: 1e+13 1/s; purge: 5 s
Water pulse: 0.1 s at 0.1 Torr
Film density: 9.5 g/cm3; molar mass 210.49 g/mol
Hf per film volume N: 27.18 nm^-3
Chlorine radius 0.18 nm: packing limit c 4.94 nm^-2
ln(nu t) + gamma: 32.12
T = 500 K: kT 0.04309 eV, boundary 1.384 eV
  OH fraction: integral 0.6800, linear 0.6800, rate eq. 0.6800
  OH density h 4.08 nm^-2, OH per Hf x 1.805
  Hf uptake h/x 2.260, ceiling 2.255, taken 2.255 nm^-2
  Retained Cl without crowding 4.96, taken 4.94 nm^-2
  GPC 0.0830 nm per cycle
T = 550 K: kT 0.04740 eV, boundary 1.522 eV
  OH fraction: integral 0.5647, linear 0.5647, rate eq. 0.5647
  OH density h 3.39 nm^-2, OH per Hf x 1.809
  Hf uptake h/x 1.873, ceiling 2.082, taken 1.873 nm^-2
  Retained Cl without crowding 4.10, taken 4.10 nm^-2
  GPC 0.0689 nm per cycle
T = 600 K: kT 0.05170 eV, boundary 1.661 eV
  OH fraction: integral 0.4494, linear 0.4494, rate eq. 0.4494
  OH density h 2.70 nm^-2, OH per Hf x 1.820
  Hf uptake h/x 1.481, ceiling 1.909, taken 1.481 nm^-2
  Retained Cl without crowding 3.23, taken 3.23 nm^-2
  GPC 0.0545 nm per cycle
T = 650 K: kT 0.05601 eV, boundary 1.799 eV
  OH fraction: integral 0.3341, linear 0.3340, rate eq. 0.3341
  OH density h 2.00 nm^-2, OH per Hf x 1.848
  Hf uptake h/x 1.085, ceiling 1.736, taken 1.085 nm^-2
  Retained Cl without crowding 2.33, taken 2.33 nm^-2
  GPC 0.0399 nm per cycle
GPC ratio 650 K / 500 K: 0.481
OH ratio 650 K / 500 K: 0.491
OH slope: formula -0.01384, rate eq. -0.01384 nm^-2/K
OH loss per tenfold purge, 600 K: 0.595 nm^-2
GPC at 600 K after 50 s purge: 0.0420 nm
Single energy 1.6 eV, 500 K: OH fraction 9.96e-01
Single energy 1.6 eV, 550 K: OH fraction 8.97e-01
Single energy 1.6 eV, 600 K: OH fraction 1.62e-01
Single energy 1.6 eV, 650 K: OH fraction 2.92e-09
One-OH removals: 201 lowered uptake by one, 199 left it, 0 raised it
Water hits per pair site in pulse, 600 K: 1.13e+04
Residual water 1e-06 Torr (sticking 1): OH 4.60 at 500 K, 2.64 at 650 K, nm^-2
Residual water 1e-04 Torr (sticking 1): OH 5.56 at 500 K, 3.93 at 650 K, nm^-2
Hf uptake lost per removed OH pair, no crowding (critical q): 1.133
GPC with q = 0.25 Hf per bare pair: 0.0830 nm at 500 K, 0.0583 nm at 650 K
GPC at 500 K if film is 10% denser: 0.0754 nm
```
